# Voltage threshold for anode hole injection over the barrier

An electron that tunnels through a stressed oxide arrives in the anode with excess energy. It can spend that energy on creating an electron–hole pair, and the hole can then enter the oxide, where the field drives it toward the cathode. This sequence is anode hole injection. For two electrodes of the same semiconductor with band gap $E_g$, and a hole barrier $\Phi_h$, we derive that passage of the hole over the barrier requires an oxide voltage $V_{ox}$ with

$$qV_{ox}\ge E_g+\Phi_h .$$

We then find the barrier that remains at lower voltages, the fraction of holes that cross, and the change in the threshold when the premises are changed.

## Conventions and premises

The elementary charge is $q>0$. The oxide fills $0<x<t$, with the cathode interface at $x=0$ and the anode interface at $x=t$. The electrostatic potential $\varphi(x)$ is zero at the cathode interface, and $V_{ox}=\varphi(t)>0$. Thus $V_{ox}$ is the drop across the oxide itself and excludes any drop inside the electrodes.

Electron energies $E$ increase upward, and their zero is the cathode conduction edge at the interface. A hole is an empty valence state, and its energy increases downward. We write $\varepsilon_h$ for its depth below the anode valence edge at the interface.

The threshold rests on five premises.

- **P1, electrodes.** Cathode and anode are the same semiconductor, with fundamental gap $E_g$. At both interfaces the oxide conduction edge lies $\Phi_e>0$ above the semiconductor conduction edge, and the oxide valence edge lies $\Phi_h>0$ below the semiconductor valence edge.
- **P2, oxide.** The oxide is uniform and free of charge. Its interfaces are abrupt, and the barriers are taken without image-force lowering.
- **P3, elastic transit.** The electron starts at the cathode conduction edge and keeps its total energy until it collides in the anode.
- **P4, pair creation.** The electron collides once, at the anode interface, with one valence electron. The anode valence band is full and its conduction band is empty, so both electrons end at or above the conduction edge at that interface. No energy is exchanged with the lattice.
- **P5, hole motion.** The hole keeps its total energy after the collision. Its motion is treated as one-dimensional and directed toward the oxide, so all of $\varepsilon_h$ is available for crossing the barrier.

## Step 1: the band edges

With no charge in the oxide, Poisson's equation gives $\varphi''=0$, so $\varphi(x)=V_{ox}x/t$. The field has magnitude $F=V_{ox}/t$ and points from anode to cathode. A potential $\varphi$ shifts every electron level by $-q\varphi$.

At the cathode interface the conduction edge is at $0$ and the valence edge at $-E_g$. Adding the offsets of P1 and the electrostatic shift gives the oxide edges:

$$E_c^{ox}(x)=\Phi_e-qV_{ox}\frac{x}{t},\qquad E_v^{ox}(x)=-E_g-\Phi_h-qV_{ox}\frac{x}{t}. \tag{1}$$

Their difference is the oxide gap, $E_g^{ox}=\Phi_e+E_g+\Phi_h$.

At $x=t$ we step back through the same offsets, down by $\Phi_e$ for the conduction edge and up by $\Phi_h$ for the valence edge. The anode edges at the interface are then

$$E_c^{A}=-qV_{ox},\qquad E_v^{A}=-qV_{ox}-E_g. \tag{2}$$

The offsets have cancelled because the two interfaces are alike. The anode bands are the cathode bands lowered by $qV_{ox}$.

## Step 2: the energy that the electron delivers

By P3 the electron has total energy $E_0=0$ throughout its transit. It is classically forbidden wherever $E_c^{ox}(x)>0$, and Eq. (1) leaves two cases.

If $qV_{ox}\le\Phi_e$, the whole oxide is forbidden and the electron crosses by direct tunnelling. If $qV_{ox}>\Phi_e$, the forbidden stretch ends at

$$x_e=t\,\frac{\Phi_e}{qV_{ox}}, \tag{3}$$

and the electron covers the remaining distance $t-x_e$ in the oxide conduction band. This is Fowler–Nordheim tunnelling, and P3 then includes the absence of energy loss along $t-x_e$.

In both cases the kinetic energy on arrival is the height of $E_0$ above the anode conduction edge:

$$K=E_0-E_c^{A}=qV_{ox}. \tag{4}$$

Neither the electron barrier nor the thickness appears in $K$.

## Step 3: the deepest hole

Before the collision there is the incoming electron at $E_0$ and a valence electron at some level $E_i$. After it there are two conduction electrons at $E_1$ and $E_2$, and the level $E_i$ is empty. That empty level is the hole. By P4 the energy of the two electrons is conserved:

$$E_0+E_i=E_1+E_2. \tag{5}$$

Measure each level from its own band edge:

$$E_i=E_v^{A}-\varepsilon_h,\qquad E_1=E_c^{A}+\varepsilon_1,\qquad E_2=E_c^{A}+\varepsilon_2 ,$$

where $\varepsilon_h$, $\varepsilon_1$ and $\varepsilon_2$ are all non-negative. Inserting these and Eq. (2) into Eq. (5) gives

$$-qV_{ox}-E_g-\varepsilon_h=-2qV_{ox}+\varepsilon_1+\varepsilon_2 ,$$

which rearranges to

$$\varepsilon_h+\varepsilon_1+\varepsilon_2=qV_{ox}-E_g\equiv A. \tag{6}$$

Of the delivered energy $qV_{ox}$, the amount $E_g$ pays for the pair. The remainder $A$ is shared among three carriers. Since the left side cannot be negative, pair creation requires $qV_{ox}\ge E_g$.

Because $\varepsilon_1$ and $\varepsilon_2$ are non-negative, the hole's share obeys

$$\varepsilon_h\le A=qV_{ox}-E_g. \tag{7}$$

Equality holds when both electrons end at the conduction edge. The emptied level is then $E_i=-2qV_{ox}$: the incoming electron falls by $qV_{ox}$ to the edge, and the valence electron rises by the same amount to meet it.

The derivation of Eq. (7) used no band shape and no momentum balance. A momentum selection rule removes final states from those that Eq. (6) allows and adds none, so it cannot raise the bound. The gap in Eq. (7) is the fundamental gap, whether direct or indirect, because the bound is set by the lowest conduction state.

## Step 4: the barrier that the hole meets

A hole at level $E_i$ is classically allowed in the oxide where that level lies within the oxide valence band, that is, where $E_i\le E_v^{ox}(x)$. Its kinetic energy is $K_h=E_v^{ox}(x)-E_i$. Let $s=t-x$ be the distance from the anode interface. Equations (1) and (2) give

$$K_h(s)=\varepsilon_h-\Phi_h+qV_{ox}\frac{s}{t}. \tag{8}$$

The hole therefore behaves as a particle of energy $\varepsilon_h$ in the potential energy

$$U(s)=\Phi_h-qV_{ox}\frac{s}{t},\qquad 0\le s\le t .$$

This barrier is highest at the anode interface, where it equals $\Phi_h$, and it falls toward the cathode. The field tilts the barrier and leaves its top unchanged.

We say that the hole passes over the barrier when $K_h\ge0$ across the whole oxide. Since $K_h$ increases with $s$, this is equivalent to $K_h(0)\ge0$, or

$$\varepsilon_h\ge\Phi_h. \tag{9}$$

## Step 5: the threshold

A hole that passes over the barrier must satisfy Eqs. (7) and (9) together:

$$\Phi_h\le\varepsilon_h\le qV_{ox}-E_g .$$

This interval contains an energy when its upper end is at least its lower end, and is empty otherwise. Under P1 to P5, injection over the barrier therefore requires

$$\boxed{\,qV_{ox}\ge qV_{th}=E_g+\Phi_h\,} \tag{10}$$

Three consequences follow.

First, the threshold is a voltage, and the thickness does not enter it. The corresponding field, $F_{th}=V_{th}/t$, does depend on thickness. Two oxides of the same material stressed at the same field can lie on opposite sides of the threshold.

Second, the threshold exceeds $\Phi_h/q$ by $E_g/q$. An electron that arrives with a kinetic energy equal to the hole barrier falls short by the cost of the pair.

Third, the expression for the oxide gap in Step 1 turns Eq. (10) into $qV_{th}=E_g^{ox}-\Phi_e$. The threshold can thus be found from the oxide gap and the electron barrier when the hole barrier is not given.

## Step 6: tunnelling below the threshold

For $E_g\le qV_{ox}<qV_{th}$, pairs can be created, but every hole has $\varepsilon_h<\Phi_h$. To cross the oxide it must tunnel through the remaining barrier, of height

$$\delta=\Phi_h-\varepsilon_h .$$

By Eq. (7) the smallest remaining height belongs to the deepest hole:

$$\delta_{min}=\Phi_h-A=q\,(V_{th}-V_{ox}). \tag{11}$$

Equation (8) now reads $K_h=-\delta+qV_{ox}s/t$. If $\delta\le qV_{ox}$, it reaches zero inside the oxide and the barrier is triangular. If $\delta>qV_{ox}$, the whole oxide is forbidden and the barrier is trapezoidal. The length of the forbidden stretch is

$$s_t=t\,\min\!\left(\frac{\delta}{qV_{ox}},\,1\right). \tag{12}$$

To attach a probability to this barrier we add a premise.

- **P6, transmission.** The oxide valence band is parabolic with hole mass $m_h$, and the same parabola is continued into the gap. The transmission is taken to be the Wentzel–Kramers–Brillouin (WKB) factor $T=e^{-S}$, with $T=1$ when there is no forbidden stretch.

The exponent is twice the integral of the decay constant $\sqrt{-2m_hK_h}/\hbar$ over the forbidden stretch:

$$S=\frac{2\sqrt{2m_h}}{\hbar}\int_0^{s_t}\sqrt{\delta-qV_{ox}\frac{s}{t}}\;ds .$$

Substitute $y=\delta-qV_{ox}s/t$, so that $ds=-t\,dy/(qV_{ox})$. The variable $y$ runs from $\delta$ down to $y_0=\max(\delta-qV_{ox},0)$. The integral of $\sqrt y$ is $\tfrac23y^{3/2}$, and so

$$S(\delta)=\frac{4t\sqrt{2m_h}}{3\hbar\,qV_{ox}}\left(\delta^{3/2}-y_0^{3/2}\right). \tag{13}$$

The derivative of the bracket with respect to $\delta$ is $\tfrac32(\sqrt\delta-\sqrt{y_0})$, which is positive because $y_0<\delta$. The deepest hole therefore has the smallest exponent and the largest transmission.

For that hole the triangular case $\delta_{min}\le qV_{ox}$ means $V_{ox}\ge V_{th}/2$. Inserting Eq. (11) into Eq. (13) with $y_0=0$ gives

$$T_{max}=e^{-S_{min}},\qquad S_{min}=\frac{4t\sqrt{2m_hq}}{3\hbar}\,\frac{(V_{th}-V_{ox})^{3/2}}{V_{ox}}, \tag{14}$$

valid for $V_{th}/2\le V_{ox}\le V_{th}$ and $qV_{ox}\ge E_g$. The exponent falls continuously to zero at the threshold. At fixed voltage it is proportional to $t$, so the thickness, absent from the threshold, controls the transmission below it.

When $\Phi_h>E_g$, the voltage $V_{th}/2$ lies above $E_g/q$, and there are four ranges:

| Oxide voltage | Deepest hole |
|---|---|
| $V_{ox}<E_g/q$ | No pair is created |
| $E_g/q\le V_{ox}<V_{th}/2$ | Tunnels through the whole oxide |
| $V_{th}/2\le V_{ox}<V_{th}$ | Tunnels into the oxide valence band |
| $V_{ox}\ge V_{th}$ | Passes over the barrier |

## Step 7: the fraction of holes that cross

Equation (10) is a necessary condition. To find how many holes meet Eq. (9), we need a rule for sharing the energy $A$, and we adopt a statistical model.

- **P7, energy sharing.** All final states that conserve energy are equally probable, with no momentum restriction. The density of states in each anode band is proportional to the square root of the energy from its edge.

For a given $\varepsilon_h$, the two electrons share $B=A-\varepsilon_h$. The number of ways to do so is proportional to

$$\int_0^{B}\sqrt{\varepsilon_1(B-\varepsilon_1)}\;d\varepsilon_1=\frac{\pi B^2}{8},$$

since the integral is the area of a semicircle of diameter $B$. Multiplying by the valence density of states gives a weight proportional to $\sqrt{\varepsilon_h}\,(A-\varepsilon_h)^2$.

Write $u=\varepsilon_h/A$. The integral of $\sqrt u\,(1-u)^2=u^{1/2}-2u^{3/2}+u^{5/2}$ from 0 to 1 is $\tfrac23-\tfrac45+\tfrac27=\tfrac{16}{105}$. The normalised distribution is therefore

$$p(u)=\frac{105}{16}\sqrt u\,(1-u)^2,\qquad 0\le u\le1. \tag{15}$$

Its mean is $1/3$, so the average hole takes a third of $A$. It vanishes at $u=1$, where no energy is left for the two electrons.

Let $u_b=\Phi_h/A$, which is less than 1 above the threshold. Integrating Eq. (15) term by term from $u_b$ to 1 gives the fraction of the created holes that pass over the barrier:

$$f_{over}=1-\frac{35}{8}u_b^{3/2}+\frac{21}{4}u_b^{5/2}-\frac{15}{8}u_b^{7/2}. \tag{16}$$

At and below the threshold $f_{over}=0$. Above it $f_{over}>0$, because $p$ is positive between $u_b$ and 1. In this model, then, passage over the barrier does begin at $V_{th}$.

To find the form of the onset, let $V_{ox}$ approach $V_{th}$ from above. Over the range of integration $\sqrt u$ tends to 1, and the integral of $(1-u)^2$ is $(1-u_b)^3/3$. Also $1-u_b=q(V_{ox}-V_{th})/A$, and $A$ tends to $\Phi_h$. The leading term is

$$f_{over}\simeq\frac{35}{16}\left[\frac{q(V_{ox}-V_{th})}{\Phi_h}\right]^3 . \tag{17}$$

The holes with less energy than $\Phi_h$ contribute by tunnelling. Weighting each by its transmission gives

$$f_{tun}=\int_0^{\min(1,u_b)}p(u)\,e^{-S(\Phi_h-uA)}\,du , \tag{18}$$

with $S$ from Eq. (13). The probability that a created hole is injected is $f_{over}+f_{tun}$. The integrand of Eq. (18) is positive, so injection takes place below $V_{th}$ as well. The threshold marks the opening of the path over the barrier.

## Step 8: changing the premises

The same energy balance shows what P3 and P4 contribute to Eq. (10). Let the electron start $\varepsilon_0$ above the cathode conduction edge and lose an energy $W$ before the collision, so that $E_0=\varepsilon_0-W$. Let the lowest levels open to the two final electrons lie $\Delta_1$ and $\Delta_2$ below $E_c^{A}$. Equation (5) then gives

$$E_i\ge-2qV_{ox}-\Delta_1-\Delta_2-\varepsilon_0+W .$$

With $\varepsilon_h=E_v^{A}-E_i$ and Eq. (9), the condition for passage over the barrier becomes

$$qV_{ox}\ge E_g+\Phi_h-\varepsilon_0+W-\Delta_1-\Delta_2 . \tag{19}$$

Where $W$ or the $\Delta$ depend on voltage, they are evaluated at the $V_{ox}$ being tested. Equation (19) covers the following cases.

- **Initial energy and loss.** Starting energy lowers the threshold by $\varepsilon_0/q$, and loss in transit raises it by $W/q$.
- **Band bending in the anode.** If the pair is created where the potential is higher by $\psi$ than at the interface, then $\Delta_1=\Delta_2=q\psi$, and the threshold falls by $2\psi$. The electron gains $q\psi$ on its way in, and the hole gains $q\psi$ on its way back.
- **Filled conduction states.** If the anode conduction band is full up to $\zeta$ above its edge, then $\Delta_1=\Delta_2=-\zeta$, and the threshold rises by $2\zeta/q$.
- **Holes already present in the anode.** Empty states at the valence edge are final states with $\Delta=E_g$. If one electron ends there, the condition is $qV_{ox}\ge\Phi_h$. If both do, it is $qV_{ox}\ge\Phi_h-E_g$. The full valence band of P4 is thus needed for Eq. (10).

Finally, let the oxide hold trapped charge, contrary to P2, so that $\varphi(x)$ is no longer linear. Equations (2) to (7), apart from the turning point in Eq. (3), depend on the potential through its end values and are unchanged. Equation (8) becomes

$$K_h=\varepsilon_h-\Phi_h+q\,[V_{ox}-\varphi(x)] .$$

As long as $\varphi(x)\le V_{ox}$ throughout the oxide, the smallest $K_h$ is still at the anode interface. Under that condition Eq. (10) holds in the charged oxide too, with $V_{ox}$ the total drop across it.

## Numerical illustration: germanium electrodes separated by GeO₂

Take two germanium electrodes and an oxide of thickness $t$ = 5 nm, under P1 to P7. The fundamental gap of germanium is $E_g$ = 0.66 eV at 300 K (compiled value, Wing 2021). The GeO₂ layer is represented by a model oxide with three assumed parameters: $\Phi_e$ = 1.5 eV, $\Phi_h$ = 3.8 eV, and a hole mass of 0.5 times the free-electron mass. Results that use them belong to this model and are not measured properties of GeO₂.

Pair creation can begin at 0.660 V. By Eq. (10), passage over the barrier requires

$V_{th}$ = (0.66 eV + 3.8 eV)/$q$ = **4.46 V**,

which corresponds to a field of 0.892 V/nm. A change in the assumed hole barrier changes $qV_{th}$ by the same amount. If the anode held empty states at its valence edge, Eq. (19) would give 3.80 V for one electron ending there and 3.14 V for both.

At the threshold $qV_{ox}$ exceeds $\Phi_e$, so the electron is in the Fowler–Nordheim case. By Eq. (3) it tunnels through 1.68 nm, and P3 takes it across the remaining 3.32 nm without loss.

Now set $V_{ox}$ = 4.0 V. The electron arrives with 4 eV, and the deepest hole lies $A$ = 3.34 eV below the valence edge. It falls short of the barrier top by 0.460 eV. The voltage is above $V_{th}/2$ = 2.23 V, so the remaining barrier is triangular, with a length of 0.575 nm. Equation (14) gives $S_{min}$ = 1.88 and $T_{max}$ = 0.152.

The table repeats this calculation at other voltages and adds the fractions from Eqs. (16) and (18). The columns $\delta_{min}$, $s_t$ and $T_{max}$ refer to the deepest hole, and a zero height and length mean that no barrier remains.

| $V_{ox}$ (V) | $A$ (eV) | $\delta_{min}$ (eV) | $s_t$ (nm) | $T_{max}$ | $f_{over}$ | $f_{tun}$ |
|---|---|---|---|---|---|---|
| 3.0 | 2.34 | 1.46 | 2.43 | 6.8 × 10⁻⁷ | 0 | 1.9 × 10⁻¹⁰ |
| 3.5 | 2.84 | 0.960 | 1.37 | 0.0015 | 0 | 6.2 × 10⁻⁷ |
| 4.0 | 3.34 | 0.460 | 0.575 | 0.15 | 0 | 1.2 × 10⁻⁴ |
| 4.46 | 3.80 | 0 | 0 | 1 | 0 | 0.0025 |
| 5.0 | 4.34 | 0 | 0 | 1 | 0.0040 | 0.014 |
| 5.5 | 4.84 | 0 | 0 | 1 | 0.020 | 0.028 |

At 5.0 V the path over the barrier is open, yet tunnelling still carries 3.6 times as many holes. Below 4.46 V tunnelling carries all of the injected holes. Lowering the oxide voltage from the threshold to 3.0 V reduces the injection probability per created hole in this model by a factor of 1.3 × 10⁷.